**Gravity against temperature in the 57Fe Mössbauer line**

The program tests that a photon falling through $h$ = 22.5 m gains the fraction $gh/c^2$ = 2.455e-15, and that a source warmer than the absorber by about one kelvin cancels this shift. Here $g$ is the gravitational acceleration, $c$ the speed of light, $M$ the atomic mass, $U$ the vibrational energy per atom, $C = dU/dT$, and $\Gamma = \hbar/\tau$ the natural linewidth for mean life $\tau$. It asserts the gravitational formula against pulse arrival times in an accelerating laboratory and against clock rates outside a spherical mass. The widths $\Gamma$ and $2\Gamma$ are compared with a numerical decay spectrum and a numerical overlap of two Lorentzians. The thermal shift $-\langle v^2\rangle/2c^2$ is tested on an oscillating source, and the energy cost of the mass change on a diagonalized quantum oscillator. The Debye heat capacity is compared with the slope of an energy summed over oscillator levels, and its first high-temperature correction is tested at $T = 5\theta$, with $\theta$ the Debye temperature. The output gives a gravitational shift of 0.76 % of $\Gamma$ and a balancing difference of 1.01 K classically and 1.10 K for a model lattice with $\theta$ = 400 K at 300 K. With the absorber at 100 K the difference rises to 1.98 K, so the one-kelvin rule needs a lattice that is not too cold.

## Verification by program

```python
"""Gravitational and thermal shifts of the 57Fe Moessbauer line.

Result under test: a photon falling through height h gains the fraction
g*h/c^2; for h = 22.5 m this is 2.5e-15, under 1 % of the natural linewidth,
and is cancelled by a source warmer than the absorber by about one kelvin.
Symbols: g gravity, c light speed, M atomic mass, k Boltzmann constant,
theta Debye temperature, T temperature, U vibrational energy per atom,
C = dU/dT, tau mean life, Gamma = hbar/tau full width at half maximum.
Thermal shift: -<v^2>/(2 c^2) = -U/(2 M c^2) for a harmonic lattice
of equal masses on equivalent sites.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

c, g, k = const.c, const.g, const.k
height = 22.5                      # m
photon_ev = 14.4e3                 # eV, rounded input
half_life = 98e-9                  # s, rounded input
mass = 57 * const.atomic_mass      # kg, rounded input
theta, temperature = 400.0, 300.0  # K, model lattice

# ---------- gravitational shift ----------
grav = g * height / c**2
mp.mp.dps = 50
G, H, LIGHT = mp.mpf(g), mp.mpf(height), mp.mpf(c)


def arrival_time(emission):
    """Pulse from the ceiling of an accelerating lab reaches its floor."""
    def gap(t):
        ceiling = H + G * emission**2 / 2
        return ceiling - LIGHT * (t - emission) - G * t**2 / 2
    return mp.findroot(gap, emission + H / LIGHT)


interval = mp.mpf('1e-9')
received = arrival_time(interval) - arrival_time(mp.mpf(0))
lab_shift = float(interval / received - 1)
assert abs(lab_shift / grav - 1) < 1e-6

# Static clocks outside a spherical mass; the field weakens with height,
# which changes the shift by a relative amount of order height/radius.
radius = mp.mpf(6371000)
r_s = 2 * G * radius**2 / LIGHT**2
clock_shift = float(mp.sqrt((1 - r_s / (radius + H)) / (1 - r_s / radius)) - 1)
assert abs(clock_shift / grav - 1) < 1e-5

# ---------- linewidth ----------
tau = half_life / np.log(2)
gamma_ev = const.hbar / tau / const.e
relative_width = gamma_ev / photon_ev


def decay_spectrum(w):
    """Power spectrum of exp(-t/2), t > 0 (unit mean life), by quadrature."""
    re = quad(lambda t: np.exp(-t / 2) * np.cos(w * t), 0, 80, limit=300)[0]
    im = quad(lambda t: np.exp(-t / 2) * np.sin(w * t), 0, 80, limit=300)[0]
    return re**2 + im**2


peak = decay_spectrum(0.0)
fwhm = 2 * brentq(lambda w: decay_spectrum(w) - peak / 2, 0.1, 2)
assert abs(fwhm - 1) < 1e-6


def overlap(s):
    """Overlap of two Lorentzians of unit full width displaced by s."""
    return quad(lambda x: 1 / ((x * x + 0.25) * ((x - s)**2 + 0.25)),
                -np.inf, np.inf, limit=300)[0]


top = overlap(0.0)
scan_fwhm = 2 * brentq(lambda s: overlap(s) - top / 2, 0.3, 3)
assert abs(scan_fwhm - 2) < 1e-5

# ---------- thermal shift: oscillating source ----------
# Units c = 1 and angular frequency 1; source position beta*sin(t).
beta = 0.01
arrivals = 2 * np.pi * np.arange(64) / 64
t_emit = arrivals.copy()
for _ in range(20):
    t_emit -= (t_emit + beta * np.sin(t_emit) - arrivals) / (
        1 + beta * np.cos(t_emit))
velocity = beta * np.cos(t_emit)
freq = np.sqrt(1 - velocity**2) / (1 + velocity)
mean_shift = freq.mean() - 1
dilation = -beta**2 / 4            # -<v^2>/2 for sinusoidal motion
assert abs(mean_shift / dilation - 1) < 1e-3
peak_shift = np.abs(freq - 1).max()

# ---------- thermal shift: mass change of a quantum oscillator ----------
step = 0.25
index = np.arange(-40, 41)
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(diff) / safe**2) / (2 * step**2)
potential = np.diag(0.5 * (index * step)**2)
mass_change = 1e-4
light_e, light_v = np.linalg.eigh(kinetic + potential)
heavy_e = np.linalg.eigvalsh(kinetic / (1 + mass_change) + potential)
for n in range(4):
    mean_kinetic = light_v[:, n] @ kinetic @ light_v[:, n]
    cost = light_e[n] - heavy_e[n]
    assert abs(cost / (mass_change * mean_kinetic) - 1) < 1e-3
    assert abs(mean_kinetic / (light_e[n] / 2) - 1) < 1e-6

# ---------- Debye lattice ----------
nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2
levels = np.arange(20000)


def energy_k(T, th):
    """U/k in kelvin from explicit Boltzmann sums over oscillator levels."""
    boltz = np.exp(-np.outer(nodes * th / T, levels))
    mean_n = (boltz @ levels) / boltz.sum(axis=1)
    return 3 * np.sum(weights * 3 * nodes**2 * th * nodes * (mean_n + 0.5))


def heat_ratio(T, th):
    """C/(3k) from the Debye heat-capacity integral."""
    integral = quad(lambda x: x**4 / (4 * np.sinh(x / 2)**2), 0, th / T)[0]
    return 3 * (T / th)**3 * integral


for T in (100.0, 300.0):
    slope = (energy_k(T + 0.1, theta) - energy_k(T - 0.1, theta)) / 0.2
    assert abs(slope / (3 * heat_ratio(T, theta)) - 1) < 1e-5
assert abs(heat_ratio(5.0, 1.0) - (1 - 0.2**2 / 20)) < 1e-5


def balance(T, th):
    """Source excess temperature whose thermal shift cancels gravity."""
    def total(dT):
        extra = k * (energy_k(T + dT, th) - energy_k(T, th))
        return (grav - extra / (2 * mass * c**2)) / grav
    return brentq(total, 0.01, 20)


classical_coeff = 3 * k / (2 * mass * c**2)
ratio = heat_ratio(temperature, theta)
debye_coeff = classical_coeff * ratio
classical_dT = 2 * mass * g * height / (3 * k)
linear_dT = classical_dT / ratio
debye_dT = balance(temperature, theta)
assert abs(debye_dT / linear_dT - 1) < 1e-3
# Classical limit reached by the quantum lattice when T >> theta.
assert abs(balance(3000.0, 400.0) / classical_dT - 1) < 2e-3

u_joule = k * energy_k(temperature, theta)
full_shift = u_joule / (2 * mass * c**2)
vibrations = k * theta / const.h * tau

# ---------- the three claims ----------
assert round(grav * 1e15, 1) == 2.5
assert grav / relative_width < 0.01
assert 0.8 < classical_dT < 1.2 and 0.8 < debye_dT < 1.2

print(f"height: {height} m")
print(f"g: {g:.5f} m/s^2")
print(f"speed of light: {c:.0f} m/s")
print(f"photon energy (rounded input): {photon_ev/1e3:.1f} keV")
print(f"half-life (rounded input): {half_life*1e9:.0f} ns")
print(f"atomic mass (rounded input): {mass/const.atomic_mass:.0f} u")
print(f"atomic mass: {mass:.4e} kg")
print(f"Boltzmann constant: {k:.6e} J/K")
print(f"Debye temperature (model): {theta:.0f} K")
print(f"lattice temperature: {temperature:.0f} K")
print(f"flight time h/c: {height/c*1e9:.2f} ns")
print(f"floor speed gain gh/c: {g*height/c*1e6:.4f} micrometre/s")
print(f"gravitational shift gh/c^2: {grav:.4e} (fraction)")
print(f"same from pulse arrival times: {lab_shift:.4e} (fraction)")
print(f"same from clocks near Earth: {clock_shift:.4e} (fraction)")
print(f"gravitational energy shift: {grav*photon_ev:.3e} eV")
print(f"mean life: {tau*1e9:.1f} ns")
print(f"natural width Gamma: {gamma_ev:.3e} eV")
print(f"relative width Gamma/E0: {relative_width:.3e} (fraction)")
print(f"shift / Gamma: {100*grav/relative_width:.3f} %")
print(f"shift / (2 Gamma): {50*grav/relative_width:.3f} %")
print(f"numerical width of decay spectrum: {fwhm:.5f} (1/tau)")
print(f"numerical width of scanned line: {scan_fwhm:.5f} (Gamma)")
print(f"Debye-frequency vibrations per mean life: {vibrations:.2e}")
print(f"test source peak speed: {beta} c")
print(f"test source largest momentary shift: {peak_shift:.4e} (fraction)")
print(f"test source mean shift: {mean_shift:.5e} (fraction)")
print(f"test source -<v^2>/(2c^2): {dilation:.5e} (fraction)")
print(f"rms speed of atom at 300 K: {np.sqrt(u_joule/mass):.0f} m/s")
print(f"full thermal shift at 300 K: {-full_shift:.3e} (fraction)")
print(f"full thermal / gravitational size: {full_shift/grav:.0f}")
print(f"classical coefficient: {-classical_coeff:.3e} per K")
print(f"C/(3k) at 300 K: {ratio:.4f}")
print(f"C/(3k) two-term estimate: {1-(theta/temperature)**2/20:.4f}")
print(f"Debye coefficient at 300 K: {-debye_coeff:.3e} per K")
print(f"lifting work Mgh: {mass*g*height:.3e} J")
print(f"classical kinetic energy per kelvin 3k/2: {1.5*k:.3e} J/K")
print(f"balancing difference, classical: {classical_dT:.3f} K")
print(f"balancing difference, Debye linear: {linear_dT:.3f} K")
print(f"balancing difference, Debye full: {debye_dT:.3f} K")
for th in (350.0, 450.0):
    print(f"balancing difference, theta {th:.0f} K: "
          f"{balance(temperature, th):.3f} K")
print(f"C/(3k) at 100 K: {heat_ratio(100.0, theta):.4f}")
print(f"balancing difference, absorber at 100 K: {balance(100.0, theta):.2f} K")
print("verified")
```

Output:

```
height: 22.5 m
g: 9.80665 m/s^2
speed of light: 299792458 m/s
photon energy (rounded input): 14.4 keV
half-life (rounded input): 98 ns
atomic mass (rounded input): 57 u
atomic mass: 9.4651e-26 kg
Boltzmann constant: 1.380649e-23 J/K
Debye temperature (model): 400 K
lattice temperature: 300 K
flight time h/c: 75.05 ns
floor speed gain gh/c: 0.7360 micrometre/s
gravitational shift gh/c^2: 2.4551e-15 (fraction)
same from pulse arrival times: 2.4551e-15 (fraction)
same from clocks near Earth: 2.4550e-15 (fraction)
gravitational energy shift: 3.535e-11 eV
mean life: 141.4 ns
natural width Gamma: 4.655e-09 eV
relative width Gamma/E0: 3.233e-13 (fraction)
shift / Gamma: 0.759 %
shift / (2 Gamma): 0.380 %
numerical width of decay spectrum: 1.00000 (1/tau)
numerical width of scanned line: 2.00000 (Gamma)
Debye-frequency vibrations per mean life: 1.18e+06
test source peak speed: 0.01 c
test source largest momentary shift: 1.0051e-02 (fraction)
test source mean shift: -2.50005e-05 (fraction)
test source -<v^2>/(2c^2): -2.50000e-05 (fraction)
rms speed of atom at 300 K: 378 m/s
full thermal shift at 300 K: -7.939e-13 (fraction)
full thermal / gravitational size: 323
classical coefficient: -2.434e-15 per K
C/(3k) at 300 K: 0.9165
C/(3k) two-term estimate: 0.9111
Debye coefficient at 300 K: -2.231e-15 per K
lifting work Mgh: 2.088e-23 J
classical kinetic energy per kelvin 3k/2: 2.071e-23 J/K
balancing difference, classical: 1.008 K
balancing difference, Debye linear: 1.100 K
balancing difference, Debye full: 1.100 K
balancing difference, theta 350 K: 1.078 K
balancing difference, theta 450 K: 1.125 K
C/(3k) at 100 K: 0.5031
balancing difference, absorber at 100 K: 1.98 K
verified
```
